# Sampling Nanowire Layer Waiting Times from a Changing Nucleation Hazard: test program

```python
"""
Result under test: if the nucleation hazard h(t) of a nanowire droplet is known
between updates, the waiting time T solving integral_0^T h dt = E, with E a unit
exponential random number, has exactly the survival law exp(-integral h dt).
For a hazard growing as exp(b t) and dropping by exp(-delta) at each layer, the
variance of the m-th layer time saturates at V/b^2, with
V = pi^2/6 - delta^2 sum_k r^k/(1-r^k)^2 and r = exp(-delta).
Symbols: stock = dissolved As in units of one monolayer (ML) of the wire;
supply, loss = As arrival and evaporation in ML/s; hazard in 1/s.
Example: self-catalysed GaAs nanowire, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import exp1, gamma
from scipy.stats import kstest, ks_2samp, poisson

rng = np.random.default_rng(20240)


def invert_hazard(clock, hazard, targets):
    """Times at which the integrated tabulated hazard reaches the targets."""
    integrated = cumulative_trapezoid(hazard, clock, initial=0.0)
    assert np.max(targets) < integrated[-1]
    return np.interp(targets, integrated, clock)


def grow(stock_ref, supply, loss_ref, hazard_of_stock, wires=10000,
         layers=400, snapshot=10):
    """Grow identical wires; return statistics of the layer times."""
    if loss_ref > 0:
        stock_sat = stock_ref * np.sqrt(supply / loss_ref)
        tau = stock_sat / supply
        stock_at = lambda t: stock_sat * np.tanh(t / tau)
        clock_at = lambda n: tau * np.arctanh(n / stock_sat)
        clock = np.linspace(0, 3 * tau, 40001)
    else:
        stock_at = lambda t: supply * t
        clock_at = lambda n: n / supply
        clock = np.linspace(0, 3 * stock_ref / supply, 40001)
    integrated = cumulative_trapezoid(hazard_of_stock(stock_at(clock)),
                                      clock, initial=0.0)
    stock = np.full(wires, stock_ref - 1.0)
    total = np.zeros(wires)
    means, variances = np.zeros(layers + 1), np.zeros(layers + 1)
    wait, previous, saved = None, None, None
    for layer in range(1, layers + 1):
        start = clock_at(stock)
        target = np.interp(start, clock, integrated) + rng.exponential(size=wires)
        assert target.max() < integrated[-1]
        end = np.interp(target, integrated, clock)
        previous, wait = wait, end - start
        total += wait
        stock = stock_at(end) - 1.0
        assert stock.min() > 0
        means[layer], variances[layer] = total.mean(), total.var()
        if layer == snapshot:
            saved = total.copy()
    return dict(mean=means, var=variances, saved=saved, wait=wait,
                corr=np.corrcoef(previous, wait)[0, 1])


# ---------- example parameters (rough, round) ----------
temperature = 880.0            # K
radius = 50e-9                 # m, wire radius
contact_deg = 130.0            # degrees
lattice = 0.5653e-9            # m, GaAs lattice constant
liquid_density = 5.1e28        # atoms per m^3, liquid Ga
conc_ref, conc_eq = 0.01, 0.001  # As atomic fractions
edge_energy = 0.30             # J/m^2, side surface of the nucleus
hazard_ref = 1.0               # 1/s at conc_ref
supply, loss_ref = 1.5, 0.5    # ML/s
net_rate = supply - loss_ref   # ML/s at conc_ref

kT = const.k * temperature
eV = const.e
height = lattice / np.sqrt(3)
pair_volume = lattice**3 / 4
beta = np.radians(contact_deg)
cb, sb = np.cos(beta), np.sin(beta)
volume = np.pi * radius**3 / 3 * (1 - cb) * (2 + cb) / ((1 + cb) * sb)
sphere = radius / sb
cap_height = sphere * (1 - cb)
volume_slices = quad(lambda z: np.pi * ((sphere / radius)**2
                     - (z - (cap_height - sphere) / radius)**2),
                     0, cap_height / radius)[0] * radius**3
assert abs(volume_slices / volume - 1) < 1e-8
pairs_layer = np.pi * radius**2 * height / pair_volume
liquid_atoms = liquid_density * volume
stock_ref = conc_ref * liquid_atoms / pairs_layer

# ---------- nucleation barrier and sensitivity ----------
log_super = np.log(conc_ref / conc_eq)
dmu = kT * log_super
barrier = np.pi * edge_energy**2 * height * pair_volume / dmu
critical = barrier / dmu
disc = lambda rho_nm: -(2 * np.pi * rho_nm * 1e-9 * height * edge_energy
                        - np.pi * (rho_nm * 1e-9)**2 * height * dmu
                        / pair_volume) / eV
best = minimize_scalar(disc, bounds=(0.01, 5), method="bounded",
                       options={"xatol": 1e-9})
assert abs(-best.fun * eV / barrier - 1) < 1e-6
size_numeric = np.pi * (best.x * 1e-9)**2 * height / pair_volume
assert abs(size_numeric / critical - 1) < 1e-4


def nucleation_hazard(stock, reference):
    """Classical nucleation hazard with attachment proportional to As content."""
    ratio = stock / reference
    log_s = np.log(np.maximum(ratio * conc_ref / conc_eq, 1 + 1e-9))
    scaled = barrier / kT * log_super
    return hazard_ref * ratio * np.exp(scaled / log_super - scaled / log_s)


eps = 1e-4
slope_log = (np.log(nucleation_hazard(stock_ref * np.exp(eps), stock_ref))
             - np.log(nucleation_hazard(stock_ref * np.exp(-eps), stock_ref))) / (2 * eps)
assert abs(slope_log / (1 + critical) - 1) < 1e-5
delta = (1 + critical) / stock_ref
b = delta * net_rate
r = np.exp(-delta)

# ---------- constant-rate process ----------
grid = np.linspace(0, 60, 6001)
draws = rng.exponential(size=(50000, 30))
waits = invert_hazard(grid, np.full(grid.size, 1.0), draws)
assert kstest(waits[:, :4].ravel(), "expon").statistic < 0.006
counts = (np.cumsum(waits, axis=1) < 5.0).sum(axis=1)
fano_constant = counts.var() / counts.mean()
assert abs(fano_constant - 1) < 0.03
assert abs(np.mean(counts == 5) - poisson.pmf(5, 5.0)) < 0.01

# ---------- one wait of the recovering droplet ----------
h0 = hazard_ref * r
grid = np.linspace(0, 12, 60001)
draws = rng.exponential(size=200000)
numeric = invert_hazard(grid, h0 * np.exp(b * grid), draws)
inversion_error = np.max(np.abs(numeric - np.log1p(b * draws / h0) / b))
assert inversion_error < 1e-6
mean_formula = np.exp(h0 / b) * exp1(h0 / b) / b
survival = lambda t: np.exp(-h0 * np.expm1(b * t) / b)
mean_quad = quad(survival, 0, 20)[0]
assert abs(mean_quad / mean_formula - 1) < 1e-7
assert abs(numeric.mean() / mean_formula - 1) < 0.01
steps = 200000
mid = (np.arange(steps) + 0.5) / steps
small_step_survival = np.prod(1 - h0 * np.exp(b * mid) / steps)
assert abs(small_step_survival - survival(1.0)) < 1e-5
assert abs(np.mean(numeric > 1.0) - small_step_survival) < 0.006
frozen_mean = 1 / h0
assert frozen_mean > 1.3 * mean_formula

# ---------- hazard changed during a wait: carry over or redraw ----------
rate1, rate2, t_change = 0.5, 2.0, 1.0
fresh = rng.exponential(size=draws.size)
early = draws < rate1 * t_change
carry = np.where(early, draws / rate1,
                 t_change + (draws - rate1 * t_change) / rate2)
redraw = np.where(early, draws / rate1, t_change + fresh / rate2)
mean_change = (quad(lambda t: np.exp(-rate1 * t), 0, t_change)[0]
               + quad(lambda t: np.exp(-rate1 * t_change - rate2 * (t - t_change)),
                      t_change, 30)[0])
assert abs(carry.mean() - mean_change) < 0.01
assert abs(redraw.mean() - mean_change) < 0.01

# ---------- moments and saturated variance of the layer chain ----------
k = np.arange(1, 400)
laplace = lambda x: 1 / np.prod(1 + x * r**np.arange(0, 200))
moment_integral = 2 * quad(lambda y: laplace(y * y), 0, np.inf, limit=200)[0] / gamma(0.5)
moment_formula = gamma(0.5) * np.prod((1 - r**(k - 0.5)) / (1 - r**k))
assert abs(moment_integral / moment_formula - 1) < 1e-6
V = np.pi**2 / 6 - delta**2 * np.sum(r**k / (1 - r**k)**2)
V_short = delta / 2 - delta**2 / 24
assert abs(V_short / V - 1) < 1e-6
chain = grow(stock_ref, net_rate, 0.0,
             lambda n: hazard_ref * np.exp(delta * (n - stock_ref)))
var_chain = chain["var"][100:].mean()
assert abs(var_chain / (V / b**2) - 1) < 0.04
mean_chain = (chain["mean"][400] - chain["mean"][100]) / 300
assert abs(mean_chain * net_rate - 1) < 0.001

# ---------- full nucleation law, without and with evaporation ----------
full_hazard = lambda n: nucleation_hazard(n, stock_ref)
closed = grow(stock_ref, net_rate, 0.0, full_hazard)
var_closed = closed["var"][100:].mean()
assert abs(var_closed / (V / b**2) - 1) < 0.15
assert abs(closed["var"][400] / closed["var"][100] - 1) < 0.10
leaky = grow(stock_ref, supply, loss_ref, full_hazard)
mean_leaky = (leaky["mean"][400] - leaky["mean"][100]) / 300
growth_leaky = (leaky["var"][400] - leaky["var"][100]) / 300 / mean_leaky**2
kappa = 2 * loss_ref / stock_ref
growth_theory = (kappa / (kappa + b))**2
assert leaky["var"][400] > 3 * leaky["var"][100] / 2
assert abs(growth_leaky / growth_theory - 1) < 0.35
cv_wait = leaky["wait"].std() / leaky["wait"].mean()
assert cv_wait < 0.95 and leaky["corr"] < -0.1

# larger stock: smaller delta, where the linear noise law should be better
big_ref = 8 * stock_ref
big = grow(big_ref, supply, loss_ref, lambda n: nucleation_hazard(n, big_ref))
mean_big = (big["mean"][400] - big["mean"][100]) / 300
growth_big = (big["var"][400] - big["var"][100]) / 300 / mean_big**2
assert abs(growth_big / growth_theory - 1) < 0.15

# ---------- brute force: small time steps and Bernoulli trials ----------
dt = 0.003
stock = np.full(4000, stock_ref - 1.0)
number = np.zeros(4000, dtype=int)
tenth = np.zeros(4000)
for step in range(12000):
    hit = rng.random(4000) < full_hazard(stock) * dt
    stock += dt * (supply - loss_ref * (stock / stock_ref)**2) - hit
    number += hit
    tenth[hit & (number == 10)] = (step + 0.5) * dt
    if number.min() >= 10:
        break
assert number.min() >= 10
distance = ks_2samp(tenth, leaky["saved"]).statistic
assert distance < 0.04
assert abs(tenth.mean() - leaky["saved"].mean()) < 0.08

# ---------- sizes of neglected effects ----------
surface_tension, diffusivity, completion = 0.7, 5e-9, 0.010
curvature_shift = 2 * surface_tension * (2 / liquid_density) / sphere
shot = (4 * supply + 2 * loss_ref) / net_rate / pairs_layer
second_nucleus = 1 - np.exp(-hazard_ref * completion)
diffusion_time = cap_height**2 / diffusivity
ga_fraction = pairs_layer / liquid_atoms
spread = lambda variance, mean: np.sqrt(variance) / mean
nm = height * 1e9
s_closed = spread(closed["var"][400], mean_chain)
s_leaky = spread(leaky["var"][400], mean_leaky)

print(f"temperature {temperature:.0f} K; radius {radius*1e9:.0f} nm; contact angle {contact_deg:.0f} deg")
print(f"GaAs lattice constant {lattice*1e9:.4f} nm; layer height {nm:.4f} nm")
print(f"pair volume {pair_volume*1e27:.5f} nm^3; liquid density {liquid_density*1e-27:.1f} atoms/nm^3")
print(f"As fraction: reference {conc_ref*100:.1f} %, equilibrium {conc_eq*100:.1f} %")
print(f"nucleus side energy {edge_energy:.2f} J/m^2; reference hazard {hazard_ref:.1f} 1/s")
print(f"supply {supply:.1f} ML/s; loss at reference {loss_ref:.1f} ML/s; net {net_rate:.1f} ML/s")
print(f"kT {kT/eV:.5f} eV; supersaturation per pair {dmu/eV:.4f} eV")
print(f"barrier {barrier/eV:.4f} eV = {barrier/kT:.3f} kT; critical size {critical:.3f} pairs")
print(f"droplet volume {volume*1e27:.4e} nm^3; liquid atoms {liquid_atoms:.4e}")
print(f"pairs per layer {pairs_layer:.0f}; As stock {stock_ref:.4f} ML")
print(f"log-hazard slope, finite difference {slope_log:.4f}; 1+critical size {1+critical:.4f}")
print(f"delta {delta:.5f}; b {b:.5f} 1/s; r {r:.5f}")
print(f"constant rate: variance/mean of counts {fano_constant:.4f}")
print(f"recovering droplet: post-layer hazard {h0:.5f} 1/s; max inversion error {inversion_error:.1e} s")
print(f"mean wait: formula {mean_formula:.5f} s; quadrature {mean_quad:.5f} s; sampled {numeric.mean():.4f} s")
print(f"mean wait with frozen hazard {frozen_mean:.4f} s")
print(f"survival to 1 s: small steps {small_step_survival:.5f}; formula {survival(1.0):.5f}")
print(f"rate change: {rate1:.1f} to {rate2:.1f} 1/s at {t_change:.1f} s")
print(f"mean wait: exact {mean_change:.4f} s; carry {carry.mean():.4f} s; redraw {redraw.mean():.4f} s")
print(f"moment s=-1/2 (b=1): integral {moment_integral:.6f}; product {moment_formula:.6f}")
print(f"V {V:.6f}; short form {V_short:.6f}")
print(f"saturated time variance: formula {V/b**2:.4f} s^2; simulated chain {var_chain:.4f} s^2")
print(f"full nucleation law without evaporation: {var_closed:.4f} s^2")
print(f"no evaporation: variance at layer 100 {closed['var'][100]:.4f}, at 400 {closed['var'][400]:.4f} s^2")
print(f"evaporation: variance at layer 100 {leaky['var'][100]:.4f}, at 400 {leaky['var'][400]:.4f} s^2")
print(f"evaporation: mean wait {mean_leaky:.4f} s; growth rate {nm/mean_leaky:.4f} nm/s")
print(f"evaporation: wait std/mean {cv_wait:.4f}; neighbour correlation {leaky['corr']:.4f}")
print(f"kappa {kappa:.5f} 1/s; variance growth per layer, linear theory {growth_theory:.5f}")
print(f"variance growth per layer, simulated: example {growth_leaky:.5f}; 8x stock {growth_big:.5f}")
print(f"10th layer time: inversion {leaky['saved'].mean():.4f} s; brute force {tenth.mean():.4f} s")
print(f"10th layer std: inversion {leaky['saved'].std():.4f} s; brute force {tenth.std():.4f} s")
print(f"largest distance of the two distributions {distance:.4f}")
print(f"spread at layer 400, Poisson: {np.sqrt(400):.2f} layers = {np.sqrt(400)*nm:.3f} nm")
print(f"spread at layer 400, no evaporation: {s_closed:.3f} layers = {s_closed*nm:.3f} nm")
print(f"spread at layer 400, evaporation: {s_leaky:.3f} layers = {s_leaky*nm:.3f} nm")
print(f"assumed: surface tension {surface_tension:.1f} N/m; diffusivity {diffusivity:.0e} m^2/s")
print(f"neglected: curvature shift of the liquid alone, without the opposing shift of the nucleus, {curvature_shift/eV*1000:.2f} meV per pair")
print(f"neglected: Ga removed per layer {ga_fraction*100:.3f} % of liquid atoms")
print(f"neglected: molecular shot noise, variance of the As balance per layer {shot:.2e}")
print(f"neglected: liquid diffusion time {diffusion_time*1e6:.2f} us")
print(f"neglected: second nucleus in assumed {completion*1000:.0f} ms completion {second_nucleus*100:.2f} %")
print("all assertions hold")
```

Running it gives:

```
temperature 880 K; radius 50 nm; contact angle 130 deg
GaAs lattice constant 0.5653 nm; layer height 0.3264 nm
pair volume 0.04516 nm^3; liquid density 51.0 atoms/nm^3
As fraction: reference 1.0 %, equilibrium 0.1 %
nucleus side energy 0.30 J/m^2; reference hazard 1.0 1/s
supply 1.5 ML/s; loss at reference 0.5 ML/s; net 1.0 ML/s
kT 0.07583 eV; supersaturation per pair 0.1746 eV
barrier 0.9298 eV = 12.261 kT; critical size 5.325 pairs
droplet volume 1.0666e+06 nm^3; liquid atoms 5.4395e+07
pairs per layer 56759; As stock 9.5835 ML
log-hazard slope, finite difference 6.3251; 1+critical size 6.3251
delta 0.65999; b 0.65999 1/s; r 0.51686
constant rate: variance/mean of counts 0.9995
recovering droplet: post-layer hazard 0.51686 1/s; max inversion error 5.3e-09 s
mean wait: formula 1.06186 s; quadrature 1.06186 s; sampled 1.0630 s
mean wait with frozen hazard 1.9348 s
survival to 1 s: small steps 0.48092; formula 0.48092
rate change: 0.5 to 2.0 1/s at 1.0 s
mean wait: exact 1.0902 s; carry 1.0913 s; redraw 1.0912 s
moment s=-1/2 (b=1): integral 0.779569; product 0.779569
V 0.311846; short form 0.311846
saturated time variance: formula 0.7159 s^2; simulated chain 0.7162 s^2
full nucleation law without evaporation: 0.7087 s^2
no evaporation: variance at layer 100 0.7323, at 400 0.6987 s^2
evaporation: variance at layer 100 2.5057, at 400 8.0990 s^2
evaporation: mean wait 0.9888 s; growth rate 0.3301 nm/s
evaporation: wait std/mean 0.7640; neighbour correlation -0.2343
kappa 0.10435 1/s; variance growth per layer, linear theory 0.01864
variance growth per layer, simulated: example 0.01907; 8x stock 0.01939
10th layer time: inversion 10.1539 s; brute force 10.1241 s
10th layer std: inversion 0.9606 s; brute force 0.9413 s
largest distance of the two distributions 0.0197
spread at layer 400, Poisson: 20.00 layers = 6.528 nm
spread at layer 400, no evaporation: 0.836 layers = 0.273 nm
spread at layer 400, evaporation: 2.878 layers = 0.939 nm
assumed: surface tension 0.7 N/m; diffusivity 5e-09 m^2/s
neglected: curvature shift of the liquid alone, without the opposing shift of the nucleus, 5.25 meV per pair
neglected: Ga removed per layer 0.104 % of liquid atoms
neglected: molecular shot noise, variance of the As balance per layer 1.23e-04
neglected: liquid diffusion time 2.30 us
neglected: second nucleus in assumed 10 ms completion 1.00 %
all assertions hold
```
